Fidelity susceptibility of the transverse Ising chain: the assumption of single-axis exchange

1. Model and conventions

A ring of N spins 1/2, with N even and N ≥ 4, has the Hamiltonian

H = −J Σⱼ (σˣⱼ σˣⱼ₊₁ + η σʸⱼ σʸⱼ₊₁ + h σᶻⱼ).  (1)

The σ are Pauli matrices, j runs from 1 to N, and site N + 1 is site 1. The exchange energy J and the dimensionless field h are positive, and −1 < η < 1. Lengths are counted in lattice spacings, so the size of the system is L = N and its dimension is d = 1.

The transverse Ising chain is the case η = 0. This is the assumption examined here: the exchange couples the x components of neighbouring spins and no others. It is dropped by admitting the exchange ηJ between the y components. The remaining premises are kept: uniform couplings between nearest neighbours, no exchange between z components, a field along z, and a pure state, defined as follows.

The parity Q = ∏ⱼ σᶻⱼ commutes with H. Let ψ(h) be the normalised state of lowest energy with Q = +1. For η = 0 it is the ground state of the ring, as Section 3 shows. The fidelity F and the fidelity susceptibility χ are defined by

F = |⟨ψ(h)|ψ(h + δ)⟩| = 1 − χδ²/2 + O(δ³),  (2)

at fixed J, η and N. Thus χ is the component of the quantum metric along h. The limit δ → 0 is taken before any limit N → ∞. The value of χ for η = 0 is written χ₀.

2. Statements

A. The Ising chain. At the critical field h = 1,

χ₀ = N(N − 1)/32.  (3)

At any other field, as N → ∞,

χ₀/N → 1/[16(1 − h²)] for h < 1,  (4a)

χ₀/N → 1/[16h²(h² − 1)] for h > 1.  (4b)

B. The chain with exchange along two axes. The critical field moves to h_c = 1 + η. As N → ∞,

χ/N → (1 + η)/[16(1 − η)(h_c² − h²)] for h < h_c,  (5a)

χ/N → h(1 − η)²/[16(h² − h_c²)(h² − 4η)^(3/2)] for h > h_c.  (5b)

At h = h_c,

χ = N [N − (1 + 4η + η²)/(1 − η²)]/[32(1 − η)²] + O(N²η^N).  (6)

C. The first correction. For the infinite chain at a fixed field h ≠ 1,

χ/χ₀ = 1 + ηC(h) + O(η²),  (7)

where

C(h) = −2h²/(1 − h²) for h < 1,  (8a)

C(h) = −2 + 2/(h² − 1) + 6/h² for h > 1.  (8b)

The power series in η that begins with (7) has the radius of convergence |h − 1|. For finite rings, each taken at its own critical field,

χ(h_c)/χ₀(1) = 1 + 2η(N − 3)/(N − 1) + O(η²).  (9)

D. Critical scaling. Let N → ∞ with w = N(h − h_c)/(1 − η) fixed. Then

χ/N² → Φ(w)/[32(1 − η)²],  Φ(w) = tanh(w/2)/w + 1/[2cosh²(w/2)],  (10)

with Φ(0) = 1. For the infinite chain, on either side of h_c and to leading order in h − h_c,

χ/N ≈ 1/[32(1 − η)|h − h_c|].  (11)

The correlation length has the exponent ν = 1. Equations (10) and (11) therefore have the forms χ ∝ L^(2/ν) and χ/L^d ∝ |h − h_c|^(dν − 2) for every η in the stated range. The assumption η = 0 fixes the critical field and the amplitudes, while the exponents and the function Φ do not depend on it.

3. Reduction to two-level systems

Introduce fermion operators cⱼ, with nⱼ = cⱼ†cⱼ, by the Jordan–Wigner transformation

σᶻⱼ = 1 − 2nⱼ,  σˣⱼ = Kⱼ(cⱼ† + cⱼ),  σʸⱼ = iKⱼ(cⱼ† − cⱼ),

where Kⱼ is the product of the σᶻ on the sites before j. The two kinds of bond become

σˣⱼ σˣⱼ₊₁ = cⱼ†cⱼ₊₁ + cⱼ†cⱼ₊₁† + h.c.,

σʸⱼ σʸⱼ₊₁ = cⱼ†cⱼ₊₁ − cⱼ†cⱼ₊₁† + h.c.,

with h.c. the Hermitian conjugate of both terms. The hopping terms add and the pairing terms subtract, so

H = −J Σⱼ [(1 + η)cⱼ†cⱼ₊₁ + (1 − η)cⱼ†cⱼ₊₁† + h.c.] − Jh Σⱼ (1 − 2nⱼ).  (12)

The bond that closes the ring carries the additional factor −Q. For Q = +1 the fermions are therefore antiperiodic, and their wave numbers are ±k with

k = (2m − 1)π/N,  m = 1, …, N/2.  (13)

All sums and products over k below run over these N/2 positive values.

Insert cⱼ = N^(−1/2) Σₖ [exp(ikj) cₖ + exp(−ikj) c₋ₖ]. Because Σₖ cos k = 0, the Hamiltonian separates into one term for each pair (k, −k):

Hₖ = 2Ju(nₖ + n₋ₖ − 1) − 2Jv(i cₖ†c₋ₖ† + h.c.),

u = h − (1 + η)cos k,  v = (1 − η)sin k.  (14)

The two singly occupied states of a pair have zero energy. On the empty state |0⟩ and the doubly occupied state |2⟩ = i cₖ†c₋ₖ†|0⟩, the operator Hₖ has the diagonal elements −2Ju and +2Ju and the off-diagonal element −2Jv. Its lowest eigenvalue is −2J√(u² + v²), with the eigenvector

cos(θₖ/2)|0⟩ + sin(θₖ/2)|2⟩,  θₖ = arg(u + iv).  (15)

Since v > 0 for every k in (13), this level is nondegenerate. The product of the vectors (15) has an even number of fermions and is therefore ψ(h).

For η = 0, write (1) in the basis of eigenstates of all the σˣ, with phases such that σᶻ flips a spin with amplitude +1. The off-diagonal elements of H are then zero or negative and connect all basis states. By the Perron–Frobenius theorem the ground state is unique and has positive amplitudes. The operator Q permutes the basis states, so this ground state has Q = +1 and coincides with ψ(h).

The overlap of two product states is F = ∏ₖ cos{[θₖ(h + δ) − θₖ(h)]/2}. Expanding each cosine to second order in δ and comparing with (2) gives

χ = (1/4) Σₖ (∂θₖ/∂h)²,  ∂θₖ/∂h = −v/(u² + v²).  (16)

In the infinite chain k fills the interval from 0 to π. The level spacing of a pair closes where u = v = 0, which for h > 0 requires k = 0 and h = 1 + η. This is the critical field h_c of statement B.

4. Where the assumption enters

In (12) the assumption η = 0 makes the hopping and pairing amplitudes equal. To follow the effect of this equality, put z = exp(ik) and factorise:

u + iv = h − 1/z − ηz = −(1 − az)(1 − bz)/z.  (17)

Here a + b = h and ab = η, so that

a = [h + √(h² − 4η)]/2,  b = [h − √(h² − 4η)]/2.  (18)

For η = 0 the roots are a = h and b = 0. The point u + iv then lies on a circle of unit radius about h, and a single factor in (17) carries the field dependence. For η ≠ 0 the circle becomes an ellipse with the semi-axes 1 + η and 1 − η. The root a moves away from h, and a second factor appears.

The derivative ∂θₖ/∂h is the imaginary part of 1/(u + iv), and partial fractions give

1/(u + iv) = −[1/(1 − az) − 1/(1 − bz)]/(a − b).

The complex conjugate of u + iv follows on replacing z by 1/z. Subtracting it in this form and dividing by 2i yields, for real or complex roots,

∂θₖ/∂h = −[P(a) − P(b)]/(a − b),  P(x) = x sin k/(1 − 2x cos k + x²).  (19)

The function P obeys P(0) = 0 and P(1/x) = P(x). With S(x, y) = Σₖ P(x)P(y), equation (16) becomes

χ = [S(a, a) − 2S(a, b) + S(b, b)]/[4(a − b)²].  (20)

At h² = 4η, where a = b, this is to be read as a limit. Under the assumption η = 0 it reduces to χ₀ = S(h, h)/(4h²). Dropping the assumption thus changes three things: the argument of the first sum, the denominator, and the presence of the two sums that contain b. For small η the root b is η/h to first order, so S(a, b) contributes at first order and S(b, b) at second order.

5. The sum over modes

The numbers exp(±ik) are the N roots of z^N = −1, and hence

∏ₖ (1 − 2x cos k + x²) = 1 + x^N.

Define

U(x) = x + 1/x,  τ(x) = (1 − x^N)/(1 + x^N),  G(x) = (1/x − x)τ(x).

Dividing the product by x^(N/2) gives ∏ₖ (U − 2cos k) = x^(N/2) + x^(−N/2). Its logarithmic derivative with respect to U is

Σₖ 1/(U − 2cos k) = (N/2) τ(x)/(1/x − x).  (21)

Now P(x) = sin k/(U − 2cos k). With U = U(x) and V = U(y), partial fractions in cos k give

P(x)P(y) = −1/4 + [(U² − 4)/(U − 2cos k) − (V² − 4)/(V − 2cos k)]/[4(U − V)].

Sum this over the N/2 values of k, using (21) and U² − 4 = (1/x − x)². The result is

S(x, y) = (N/8) {[G(x) − G(y)]/[U(x) − U(y)] − 1}.  (22)

For y → x the quotient becomes G′(x)/U′(x), and

S(x, x) = (N/8) {τ(x)(1 + x²)/(1 − x²) + 2N x^N/(1 + x^N)² − 1}.  (23)

Equations (18), (20), (22) and (23) give χ in closed form for every even N and every h and η in the stated ranges.

6. Proof of statements A and B

The infinite chain. For |x| < 1 and |y| < 1 the function τ tends to 1 as N → ∞, and (22) and (23) give

S(x, y)/N → xy/[4(1 − xy)].  (24)

The roots a and b are the zeros of p(x) = x² − hx + η, for which p(1) = h_c − h and p(−1) = h_c + h > 0.

For h < h_c both roots lie inside the unit circle. If they are complex, their squared modulus is η < 1. If they are real, p is positive at both ends of the interval from −1 to 1, and their product has a modulus below 1, which places both within that interval. Equations (20) and (24) then give

χ/N → [a²/(1 − a²) − 2ab/(1 − ab) + b²/(1 − b²)]/[16(a − b)²]

= (1 + ab)/[16(1 − ab)(1 − a²)(1 − b²)].

Since ab = η and (1 − a²)(1 − b²) = h_c² − h², this is (5a). The point a = b is included, because (16) divided by N is a Riemann sum whose limit is continuous in h below h_c.

For h > h_c the value p(1) is negative, so a > 1 and |b| < 1. The symmetry P(a) = P(1/a) allows a to be replaced by 1/a inside the sums, but not in the denominator of (20). Then

χ/N → [1/(a² − 1) − 2b/(a − b) + b²/(1 − b²)]/[16(a − b)²]

= (a + b)(1 − ab)²/[16(a² − 1)(1 − b²)(a − b)³].

With a − b = √(h² − 4η) this is (5b). Setting η = 0 in (5a) and (5b) gives (4a) and (4b).

The critical field. At h = h_c the roots are a = 1 and b = η. As x → 1, each of the first two terms in the braces of (23) tends to N/2. In (22), G(1) = 0 and U(1) = 2. Hence

S(1, 1) = N(N − 1)/8,  S(1, η) = (N/8)[τ(η)(1 + η)/(1 − η) − 1],

and

χ(h_c) = [N(N − 1)/8 − 2S(1, η) + S(η, η)]/[4(1 − η)²].  (25)

For η = 0 the last two sums vanish, which proves (3). For η ≠ 0 use τ(η) = 1 + O(η^N). Up to terms of order N²η^N, the square bracket in (25) is

(N/8)[N − 1 − 4η/(1 − η) + 2η²/(1 − η²)].

Bringing the terms that do not contain N to the denominator 1 − η² gives (6).

7. Proof of statement C

The coefficient C(h) is the derivative of ln χ with respect to η at η = 0. In (5a) the factor (1 + η)/(1 − η) contributes 2, and the factor 1/(h_c² − h²) contributes −2/(1 − h²). Their sum is (8a). In (5b) the factors (1 − η)², 1/(h² − h_c²) and (h² − 4η)^(−3/2) contribute −2, 2/(h² − 1) and 6/h². Their sum is (8b).

For positive η the first correction therefore lowers χ at every field below 1. Above 1 its sign is that of −(h⁴ − 5h² + 3). It raises χ up to the field h = [(5 + √13)/2]^(1/2) = 2.07 and lowers χ beyond that field.

On both sides of h = 1 the leading term of C(h) is 1/(h − 1). This pole comes from the displacement of the critical field, since

|h − 1|/|h − 1 − η| = 1 + η/(h − 1) + O(η²).

The same displacement limits the expansion. As a function of complex η, expression (5a) has poles at h − 1, −h − 1 and 1, and the first is nearest to the origin. Expression (5b) is singular at h − 1, −h − 1 and h²/4. Because h²/4 − (h − 1) = (h − 2)²/4 ≥ 0, no singularity is nearer than h − 1. The radius of convergence is |h − 1| in both cases.

At the critical field and at fixed N ≥ 4, the remainder in (6) has no term linear in η. The prefactor 1/(1 − η)² is 1 + 2η + O(η²), and the square bracket is N − 1 − 4η + O(η²). Therefore

χ(h_c) = N(N − 1)/32 + ηN(N − 3)/16 + O(η²),

and division by (3) gives (9).

8. Proof of statement D

By (17), u² + v² = (1 − 2a cos k + a²)(1 − 2b cos k + b²). Define the correlation length ξ as the reciprocal distance from the real k axis to the nearest complex zero of this function. Near h_c the nearest zeros are k = ±i ln a, so ξ = 1/|ln a|. The same length governs the approach to the infinite chain, because the finite-size terms in S(a, a) decay with the factor exp(−N/ξ).

From h = a + η/a one has dh/da = 1 − η at a = 1. To leading order in h − h_c,

ln a ≈ (h − h_c)/(1 − η),  ξ ≈ (1 − η)/|h − h_c|.  (26)

The exponent defined by ξ ∝ |h − h_c|^(−ν) is thus ν = 1.

At fixed w, equation (26) gives a^N → exp(w). In (23), τ(a) tends to −tanh(w/2), and (1 + a²)/(1 − a²) behaves as −N/w. The second term in the braces behaves as N/[2cosh²(w/2)]. Hence S(a, a)/N² → Φ(w)/8. The sums S(a, b) and S(b, b) grow in proportion to N, because b tends to η and stays away from the unit circle. They drop out of χ/N². Finally a − b → 1 − η, and (20) gives (10).

Near h_c one has |h² − h_c²| ≈ 2h_c|h − h_c| and h² − 4η ≈ (1 − η)². Inserting these in (5a) and (5b) gives (11) on both sides. The same expression follows from (10) with Φ(w) ≈ 1/|w| for large |w|, so the two limits join. With d = ν = 1 the exponents are 2/ν = 2 and dν − 2 = −1, as stated.

9. The correction that remains when the field is rescaled

The displacement of the critical field can be absorbed by measuring the field as r = h/h_c. By (2), the susceptibility with respect to r is χ_r = h_c²χ. Put γ = (1 − η)/(1 + η), so that h² − 4η = h_c²(r² − 1 + γ²). Equations (5a), (5b) and (6) become

χ_r/N → 1/[16γ(1 − r²)] for r < 1,  (27a)

χ_r/N → rγ²/[16(r² − 1)(r² − 1 + γ²)^(3/2)] for r > 1,  (27b)

χ_r/N² → 1/(32γ²) at r = 1.  (27c)

For γ = 1 these are the Ising expressions. Since γ = 1 − 2η + O(η²), the relative first corrections are 2η below the critical field, η(6/r² − 4) above it, and 4η at it. The pole of C(h) has disappeared, but a correction of first order in η remains. Matching the critical field therefore does not restore the Ising amplitudes.

10. Size of the correction in a model of a CoNb₂O₆ chain

Represent a CoNb₂O₆ chain in a transverse magnetic field B by the ring (1) of effective spins 1/2. The assumed parameters are J = 0.5 meV, a g factor g = 3 along the field, and η = 0.1. The numbers below belong to this model and are not properties of the compound.

Choose the direction of z so that the Zeeman energy is −(gμ_B B/2) Σⱼ σᶻⱼ, with μ_B the Bohr magneton. Then h = B/B₀, where

B₀ = 2J/(gμ_B) = 5.76 T

is the critical field for η = 0. The second exchange component moves the critical field by ηB₀ = 0.576 T, to B_c = 6.33 T. The parameters J and g set this field scale, and the ratio χ/χ₀ at given h does not depend on them.

The infinite chain. The table gives χ₀/N from (4a) and (4b), χ/N from (5a) and (5b), the first correction ηC(h), and the full relative change χ/χ₀ − 1.

h | B (T) | χ₀/N | χ/N | first correction (%) | full change (%)
0.5 | 2.88 | 0.0833 | 0.0796 | -6.7 | -4.5
0.8 | 4.61 | 0.174 | 0.134 | -35.6 | -22.8
1.3 | 7.49 | 0.0536 | 0.0936 | 44.5 | 74.6
1.5 | 8.64 | 0.0222 | 0.0290 | 22.7 | 30.6
2.0 | 11.5 | 0.00521 | 0.00531 | 1.7 | 2.0
3.0 | 17.3 | 8.68 × 10⁻⁴ | 7.73 × 10⁻⁴ | -10.8 | -10.9

Every row has |h − 1| > η and so lies within the range of convergence. In every row the first correction has the sign of the full change. The last two columns differ most in the two rows nearest to h = 1. Between 5.18 T and 6.33 T, where |h − 1| < η, the series in η diverges and χ/N is given by the unexpanded form (5a).

A finite ring at its critical field. Take N = 100. The Ising value (3) is χ₀ = 309.4, and (25) gives χ = 380.3. The first correction (9) is an increase of 19.6 %, and the full increase is 22.9 %.

The susceptibility with respect to B is χ/B₀². It rises from 9.33 T⁻² to 11.5 T⁻². For a field step of 0.01 T from the respective critical field, the quadratic term of 1 − F in (2) rises from 4.66 × 10⁻⁴ to 5.73 × 10⁻⁴.

The same ring at the Ising critical field. The critical window |w| < 1 has the half-width (1 − η)B₀/N = 0.0518 T. The displacement ηB₀ is 11.1 times this half-width, so B₀ lies outside the window. At B = B₀, equation (20) gives χ = 36.4, which is smaller than the Ising value (3) by a factor of 8.50. The field B₀ falls outside the window for every ring with N > (1 − η)/η = 9.

Equal reduced fields. When both chains are compared at the same r = B/B_c, equation (27a) raises χ_r/N by 22.2 % at every field below the critical one, against a first correction of 20 %. At the critical field, (27c) raises the coefficient of N² by 49.4 %, against a first correction of 40 %.